# Appendix: Potential of a floating field ring in the one-dimensional depletion model

## 1. Premises and conventions

A heavily doped p-type main junction borders a uniformly doped n-type substrate. A second heavily doped p-type region, the ring, lies in the substrate at a distance $W_s$ from the main junction and has no contact. The derivation finds how a reverse voltage divides between the gap from main junction to ring and the substrate outside the ring. The spacing that gives the highest permitted voltage then follows from two stated voltage limits.

The premises are these.

1. All quantities vary along one coordinate $x$, which runs from the main junction at $x=0$ towards the ring and the outer substrate.
2. The substrate has donor density $N$ and permittivity $\varepsilon$. In its depleted parts the charge density is $+qN$, where $q>0$ is the elementary charge. Its other parts are neutral and free of field.
3. The main region and the ring are treated as conductors: each is an equipotential, and its charge lies in layers of zero thickness at its faces.
4. Built-in voltages are set to zero. The applied reverse voltage $V_a>0$ is then the whole potential difference between substrate and main region.
5. The ring is neutral at zero bias and exchanges no carriers with its surroundings. Its net charge therefore stays zero at every $V_a$.
6. The substrate extends far enough outwards to contain the edge of the depleted region.

The neutral substrate is the zero of the potential $\phi$, so the main region is at $\phi=-V_a$. The field component along $x$ is $E=-d\phi/dx$. Two positive voltages describe the division:

- $V_{mr}$ is the potential of the ring minus that of the main region, called the main-to-ring drop.
- $V_{rs}$ is the potential of the substrate minus that of the ring, called the ring-to-substrate bias.

By definition,

$$V_{mr}+V_{rs}=V_a. \tag{A1}$$

## 2. Voltage at which the ring is reached

At low voltage the depleted region has a width $W<W_s$ and ends before the ring. Gauss's law within it reads

$$\frac{dE}{dx}=\frac{qN}{\varepsilon}. \tag{A2}$$

The field vanishes at the edge $x=W$, because the substrate beyond is neutral and free of field. Integration from $x$ to $W$ gives

$$E(x)=-\frac{qN}{\varepsilon}(W-x). \tag{A3}$$

The negative sign means that the field points from the positive donors towards the main region. The voltage is the integral of $-E$ across the depleted width:

$$V_a=\int_0^W\frac{qN}{\varepsilon}(W-x)\,dx=\frac{qNW^2}{2\varepsilon}. \tag{A4}$$

In this range the ring lies in neutral substrate. With no field around it and no built-in voltage, it is at the substrate potential, so $V_{rs}=0$ and $V_{mr}=V_a$.

The depleted region reaches the ring when $W=W_s$. Equation (A4) then gives the punch-through voltage

$$V_{pt}=\frac{qNW_s^2}{2\varepsilon}. \tag{A5}$$

## 3. Field after the ring has been reached

For $V_a>V_{pt}$ the gap is fully depleted, and donors outside the ring are depleted as well. Let $u$ be the depleted width beyond the outer face of the ring. The ring may have any thickness, since its interior is free of field and adds no voltage.

Let $y$ be the distance outwards from the outer face. The field vanishes at $y=u$, and Gauss's law gives, for $0\le y\le u$,

$$E_{\mathrm{out}}(y)=-\frac{qN}{\varepsilon}(u-y). \tag{A6}$$

At the outer face this is $-qNu/\varepsilon$. To find the field at the inner face, Gauss's law is applied to a box that encloses the ring and has its end faces just outside it. Per unit area,

$$\varepsilon\left[E_{\mathrm{out}}(0)-E_{\mathrm{gap}}(W_s)\right]=Q_{\mathrm{ring}}=0. \tag{A7}$$

The last equality is premise 5. Hence

$$E_{\mathrm{gap}}(W_s)=-\frac{qNu}{\varepsilon}. \tag{A8}$$

The two faces carry opposite charges. The outer face has the charge $-qNu$ per unit area and the inner face $+qNu$. Their sum is zero, as required.

Within the gap the slope of the field is again $qN/\varepsilon$. Integration inwards from the value in equation (A8) gives

$$E_{\mathrm{gap}}(x)=-\frac{qN}{\varepsilon}(u+W_s-x),\qquad 0\le x\le W_s. \tag{A9}$$

## 4. Division of the applied voltage

The main-to-ring drop is the integral of $-E_{\mathrm{gap}}$ over the gap:

$$V_{mr}=\frac{qN}{\varepsilon}\int_0^{W_s}(u+W_s-x)\,dx
=\frac{qN}{\varepsilon}\left(uW_s+\frac{W_s^2}{2}\right). \tag{A10}$$

The ring-to-substrate bias is the corresponding integral outside the ring:

$$V_{rs}=\frac{qN}{\varepsilon}\int_0^u(u-y)\,dy=\frac{qNu^2}{2\varepsilon}. \tag{A11}$$

Their sum is a complete square:

$$V_a=\frac{qN}{2\varepsilon}\left(u^2+2uW_s+W_s^2\right)
=\frac{qN}{2\varepsilon}(u+W_s)^2. \tag{A12}$$

Both $u$ and $W_s$ are non-negative, so the positive root applies:

$$u+W_s=\sqrt{\frac{2\varepsilon V_a}{qN}}. \tag{A13}$$

The total depleted width in the n-type material is thus the same function of $V_a$ as in equation (A4). From here on, $W=u+W_s$ denotes this total. The spacing follows from equation (A5) as

$$W_s=\sqrt{\frac{2\varepsilon V_{pt}}{qN}}. \tag{A14}$$

Subtraction gives the outer width,

$$u=\sqrt{\frac{2\varepsilon}{qN}}\left(\sqrt{V_a}-\sqrt{V_{pt}}\right), \tag{A15}$$

which is positive for $V_a>V_{pt}$. Inserting it into equation (A11) gives the ring-to-substrate bias:

$$\boxed{V_{rs}=\left(\sqrt{V_a}-\sqrt{V_{pt}}\right)^2,\qquad V_a\ge V_{pt}.} \tag{A16}$$

Expanding the square and using equation (A1) gives the main-to-ring drop:

$$V_{mr}=V_a-\left(V_a-2\sqrt{V_{pt}V_a}+V_{pt}\right),$$

$$\boxed{V_{mr}=2\sqrt{V_{pt}V_a}-V_{pt},\qquad V_a\ge V_{pt}.} \tag{A17}$$

With the substrate as zero, the potential of the ring is $-V_{rs}$.

## 5. Dependence on the applied voltage

At $V_a=V_{pt}$ equations (A16) and (A17) give $V_{rs}=0$ and $V_{mr}=V_{pt}$. They join the values of Section 2 without a step. Above this voltage the derivatives at fixed spacing are

$$\frac{dV_{mr}}{dV_a}=\sqrt{\frac{V_{pt}}{V_a}},\qquad
\frac{dV_{rs}}{dV_a}=1-\sqrt{\frac{V_{pt}}{V_a}}. \tag{A18}$$

Both are positive for $V_a>V_{pt}$, so both voltages rise with the applied voltage. The share of each further increment that falls across the gap decreases, while the share outside the ring increases.

The two voltages are equal when

$$2\sqrt{V_{pt}V_a}-V_{pt}=V_a-2\sqrt{V_{pt}V_a}+V_{pt}. \tag{A19}$$

With $r=\sqrt{V_a/V_{pt}}$ this becomes $r^2-4r+2=0$, whose roots are $2\pm\sqrt2$. The condition $r\ge1$ selects the upper sign. Equal division therefore occurs at

$$V_a=(2+\sqrt2)^2V_{pt}=(6+4\sqrt2)V_{pt}. \tag{A20}$$

The factor is 11.7. Below this voltage the larger part falls across the gap, and above it the larger part falls outside the ring.

## 6. Spacing for the highest permitted voltage

By equation (A9), the field magnitude at the main junction is $qN(u+W_s)/\varepsilon=qNW/\varepsilon$. Equation (A13) shows that it depends on $V_a$ but not on $W_s$. A limit on this one-dimensional field would therefore favour no spacing, and an optimum needs a further premise about the strength of the two junction edges.

The additional premise is that the main junction breaks down when $V_{mr}$ reaches a fixed limit $U_m$, and the ring when $V_{rs}$ reaches a fixed limit $U_r$. These positive voltages represent the strength of the two edges, including their curvature, and are taken as independent of the spacing.

An upper bound follows at once from equation (A1):

$$V_a=V_{mr}+V_{rs}\le U_m+U_r. \tag{A21}$$

Equality requires $V_{mr}=U_m$ and $V_{rs}=U_r$ at the same applied voltage. If a spacing achieves this, it is the optimum, and main junction and ring reach breakdown together.

To find it, set $V_a=U_m+U_r$ and $V_{rs}=U_r$ in equation (A16). For $V_a\ge V_{pt}$ the square root is

$$\sqrt{U_r}=\sqrt{U_m+U_r}-\sqrt{V_{pt}}. \tag{A22}$$

The required punch-through voltage is therefore

$$V_{pt}^{\mathrm{opt}}=\left(\sqrt{U_m+U_r}-\sqrt{U_r}\right)^2, \tag{A23}$$

and equation (A14) converts it into the spacing

$$\boxed{W_s^{\mathrm{opt}}=\sqrt{\frac{2\varepsilon}{qN}}
\left(\sqrt{U_m+U_r}-\sqrt{U_r}\right).} \tag{A24}$$

The bracket is positive, so the spacing exists. The main-to-ring drop is then $V_a-U_r=U_m$, which confirms that both limits are met.

The behaviour at other spacings shows which edge breaks down first. Let $V_{pt}<U_m$, so that the ring is reached before the main junction breaks down. Setting $V_{mr}=U_m$ in equation (A17) gives the applied voltage at the limit of the main junction:

$$A_m=\frac{(U_m+V_{pt})^2}{4V_{pt}}. \tag{A25}$$

Setting $V_{rs}=U_r$ in equation (A16) gives the applied voltage at the limit of the ring:

$$A_r=\left(\sqrt{U_r}+\sqrt{V_{pt}}\right)^2. \tag{A26}$$

Their derivatives with respect to the punch-through voltage are

$$\frac{dA_m}{dV_{pt}}=\frac{V_{pt}^2-U_m^2}{4V_{pt}^2}<0,\qquad
\frac{dA_r}{dV_{pt}}=1+\sqrt{\frac{U_r}{V_{pt}}}>0. \tag{A27}$$

The permitted voltage is the smaller of $A_m$ and $A_r$. The two are equal at $W_s^{\mathrm{opt}}$. At a smaller spacing $V_{pt}$ is lower, hence $A_r<A_m$ and the ring breaks down first. At a larger spacing with $V_{pt}<U_m$ the order is reversed and the main junction breaks down first.

If $V_{pt}\ge U_m$, the main junction reaches its limit at $V_a=U_m$, before the depleted region passes the ring. This is lower than $U_m+U_r$, so equation (A24) gives the optimum over all spacings.

## 7. Numerical illustration

Consider silicon with $N=$ 5 × 10¹³ cm⁻³ and a spacing $W_s=$ 30 µm at 300 K. The relative permittivity is 11.7 (compiled value, Ioffe Institute). The applied reverse voltage is 500 V. For the breakdown limits of this model structure, $U_m=$ 450 V and $U_r=$ 400 V are assumed.

Equation (A5) gives a punch-through voltage of 34.8 V. The applied voltage is higher, so equations (A16) and (A17) apply. The total depleted width in the n-type material is 114 µm, of which 83.7 µm lie outside the ring.

| Quantity | Value |
|---|---:|
| Main-to-ring drop $V_{mr}$ | 229 V |
| Ring-to-substrate bias $V_{rs}$ | 271 V |
| Field magnitude at the main junction | 8.79 V/µm |
| Field magnitude at both faces of the ring | 6.47 V/µm |

With the substrate as zero, the ring is at −271 V. Equal division would occur at 406 V. The applied voltage lies above this value, and accordingly the ring-to-substrate bias is the larger of the two voltages. Both remain below their assumed limits.

If the applied voltage is raised at this spacing, the ring reaches its limit at $A_r=$ 671 V, while the main junction would reach its own at $A_m=$ 1690 V. The ring therefore breaks down first in the model, and the spacing is smaller than the optimum.

Equation (A24) gives an optimum spacing of 46.6 µm, with a punch-through voltage of 83.8 V. At that spacing main junction and ring reach their limits together at an applied voltage of 850 V.